# Depairing Current Density of a Thin Superconducting Line: test program

```python
# Result under test: the largest Ginzburg-Landau (GL) supercurrent density of a
# thin uniform line is J_d = Phi0 / (3 sqrt(3) pi mu0 lambda^2 xi).
# Phi0: flux quantum h/2e; lambda: penetration depth; xi: coherence length;
# Q: gauge-invariant phase gradient; n: pair density; A: vector potential.
# GL energy density (atomic units, pair charge -2, pair mass m):
#   f = a n + b n^2/2 + n Q^2/(2m),  Q = grad(phase) + 2A.
# Reduced GL units: length xi, density n0, energy density 2 x condensation energy.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy.linalg import eigvalsh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import digamma

pi, sqrt = np.pi, np.sqrt
PHI0 = const.physical_constants["mag. flux quantum"][0]
MU0, HBAR, E, KB = const.mu_0, const.hbar, const.e, const.k


def depairing_formula(phi0, mu0, lam, xi):
    return phi0 / (3 * sqrt(3) * pi * mu0 * lam**2 * xi)


# ---- Current from numerical minimization of the energy (arbitrary a, b, m) ----
a, b, m = -0.7, 1.3, 2.1
mu0_au = 4 * pi * const.fine_structure**2
xi_au = 1 / sqrt(2 * m * abs(a))


def relaxed_state(A):
    energy = lambda n: a * n + b * n**2 / 2 + n * (2 * A)**2 / (2 * m)
    return minimize_scalar(energy, bounds=(0, 2 * abs(a) / b),
                           method="bounded", options={"xatol": 1e-10})


def current_size(A, step=1e-3):
    return (relaxed_state(A + step).fun - relaxed_state(A - step).fun) / (2 * step)


A_end = 1 / (2 * xi_au)
best = minimize_scalar(lambda A: -current_size(A), method="bounded",
                       bounds=(0.05 * A_end, 0.95 * A_end),
                       options={"xatol": 1e-9})
J_max, A_max = -best.fun, best.x
weak_field = 1e-3
lam_au = sqrt(weak_field / (mu0_au * current_size(weak_field, 5e-4)))
density_left = relaxed_state(A_max).x / relaxed_state(0.0).x
assert abs(J_max / depairing_formula(pi, mu0_au, lam_au, xi_au) - 1) < 2e-5
assert abs(2 * A_max * xi_au - 1 / sqrt(3)) < 1e-3
assert abs(density_left - 2 / 3) < 1e-3


def condensation_energy(phi0, mu0, lam, xi):
    return phi0**2 / (16 * pi**2 * mu0 * lam**2 * xi**2)


assert abs(-relaxed_state(0.0).fun
           / condensation_energy(pi, mu0_au, lam_au, xi_au) - 1) < 2e-5
curve = [(q, current_size(q * A_end) / J_max) for q in (0.2, 0.4, 0.8)]
for q, ratio in curve:
    assert abs(ratio - 1.5 * sqrt(3) * q * (1 - q**2)) < 1e-4


# ---- Stability limit from the lattice Hessian of a ring or periodic strip ----
def lowest_three(Q, length, nx, ny=1, width=1.0):
    h = length / nx
    D = (np.exp(1j * Q * h) * np.roll(np.eye(nx), 1, axis=1) - np.eye(nx)) / h
    K = np.kron(D.conj().T @ D, np.eye(ny))
    if ny > 1:
        Dy = np.diff(np.eye(ny), axis=0) * ny / width
        K = K + np.kron(np.eye(nx), Dy.T @ Dy)
    density = 1 - (2 - 2 * np.cos(Q * h)) / h**2
    one = np.eye(nx * ny)
    hessian = np.block([[K.real + (3 * density - 1) * one, -K.imag],
                        [K.imag, K.real + (density - 1) * one]])
    return eigvalsh(hessian, subset_by_index=[0, 2]).sum()


def stability_limit(*shape):
    # One eigenvalue is the zero mode; the other two are the longest ripple pair.
    return brentq(lambda Q: lowest_three(Q, *shape), 0.5, 0.65, xtol=1e-10)


ring_limits = []
for length in (20.0, 40.0):
    found = stability_limit(length, 240)
    expected = sqrt(1 / 3 + (2 * pi / length)**2 / 6)
    assert abs(found / expected - 1) < 2e-3
    ring_limits.append((length, found, expected))
narrow = stability_limit(20.0, 40)
wide = stability_limit(20.0, 40, 8, 12.0)
assert abs(narrow - wide) < 1e-6


# ---- Phase-slip saddle at fixed current ----
def reduced_barrier(Q):
    u0, span = 2 * Q**2, 1 - 3 * Q**2
    return sqrt(2) * quad(lambda v: 2 * v**2 * (span - v**2) / (u0 + v**2),
                          0, sqrt(span))[0]


Q = 0.3
u1, u0 = 1 - Q**2, 2 * Q**2
J = Q * u1
x = np.linspace(-20, 20, 8001)
dx = x[1] - x[0]
u = u0 + (u1 - u0) * np.tanh(x * sqrt((u1 - u0) / 2))**2
phase = cumulative_trapezoid(J / u, x, initial=0)
psi = sqrt(u) * np.exp(1j * phase)
second = (psi[2:] - 2 * psi[1:-1] + psi[:-2]) / dx**2
assert np.max(abs(-second - (1 - u[1:-1]) * psi[1:-1])) < 1e-3
slope = np.gradient(psi, dx, edge_order=2)
gibbs = trapezoid(abs(slope)**2 - u + u**2 / 2, x) - 2 * J * (phase[-1] - phase[0])
uniform = (Q**2 * u1 - u1 + u1**2 / 2 - 2 * J * Q) * (x[-1] - x[0])
assert abs((gibbs - uniform) / reduced_barrier(Q) - 1) < 1e-3
assert abs(reduced_barrier(0.0) - 4 * sqrt(2) / 3) < 1e-8


# ---- Weak-coupling dirty-limit Usadel theory; energies in k Tc, hbar D = 1, current in sigma/e
N_FREQ = 2000


def sine_theta(delta, gamma, t):
    omega = pi * t * (2 * np.arange(N_FREQ) + 1)
    cot = (omega + gamma) / delta
    for _ in range(25):
        root = sqrt(1 + cot**2)
        cot = cot - ((cot * (delta - gamma / root) - omega)
                     / (delta - gamma / root**3))
    return omega, 1 / sqrt(1 + cot**2)


def gap_residual(delta, gamma, t):
    omega, sine = sine_theta(delta, gamma, t)
    tail = gamma / (2 * pi * t * N_FREQ)
    return 2 * pi * t * np.sum(1 / omega - sine / delta) + tail + np.log(t)


def usadel_current(gamma, t):
    delta = brentq(gap_residual, 1e-3, 2.0, args=(gamma, t), xtol=1e-11)
    sine = sine_theta(delta, gamma, t)[1]
    tail = delta**2 / (2 * pi * t * N_FREQ)
    return sqrt(2 * gamma) * (2 * pi * t * np.sum(sine**2) + tail), delta


def usadel_ratio(t):
    gamma_c = brentq(lambda g: digamma(0.5 + g / (2 * pi * t)) - digamma(0.5)
                     + np.log(t), 1e-9, 3.0)
    assert abs(gap_residual(1e-3, gamma_c, t)) < 1e-4
    small = 1e-6
    J_small, gap = usadel_current(small, t)
    stiffness = J_small / sqrt(2 * small)
    assert abs(stiffness / (pi * gap * np.tanh(gap / (2 * t)) / 2) - 1) < 1e-3
    J_gl = 2 * stiffness * sqrt(2 * gamma_c) / (3 * sqrt(3))
    top = minimize_scalar(lambda g: -usadel_current(g * gamma_c, t)[0],
                          bounds=(0.05, 0.9), method="bounded",
                          options={"xatol": 1e-5})
    return -top.fun / J_gl, gap, gamma_c


ratio_near_tc = usadel_ratio(0.995)[0]
ratio_cold = usadel_ratio(0.03)[0]
# Zero-temperature limit: gap = gap0 exp(-pi z/4), z = Gamma/gap < 1.
zero_top = minimize_scalar(lambda z: -np.exp(-3 * pi * z / 8) * sqrt(2 * z)
                           * (pi / 2 - 2 * z / 3), bounds=(0.01, 0.99),
                           method="bounded")
ratio_zero = -zero_top.fun / (pi / (3 * sqrt(3)))
assert abs(ratio_near_tc - 1) < 0.01
assert abs(ratio_cold / ratio_zero - 1) < 0.01

# ---- Worked example: niobium-like thin-film line, rough typical values ----
T, Tc = 4.2, 8.5
lam, xi, width, thick = 150e-9, 15e-9, 50e-9, 20e-9
area = width * thick
J_d = depairing_formula(PHI0, MU0, lam, xi)
bohr = const.physical_constants["Bohr radius"][0]
J_unit = const.physical_constants["atomic unit of current"][0] / bohr**2
J_atomic = 1 / (3 * sqrt(3) * mu0_au * (lam / bohr)**2 * (xi / bohr))
assert abs(J_atomic * J_unit / J_d - 1) < 1e-7

ratio_T, gap, gamma_c = usadel_ratio(T / Tc)
gap_J = gap * KB * Tc
sigma = HBAR / (MU0 * lam**2 * pi * gap_J * np.tanh(gap_J / (2 * KB * T)))
diffusivity = 2 * gamma_c * KB * Tc * xi**2 / HBAR

f_cond = condensation_energy(PHI0, MU0, lam, xi)
barrier_unit = 2 * f_cond * xi * area
barrier0 = barrier_unit * reduced_barrier(0.0)
needed = 30.0
Q_hold = brentq(lambda q: barrier_unit * reduced_barrier(q) - needed * KB * T,
                0.01, 1 / sqrt(3) - 1e-9)
held_fraction = 1.5 * sqrt(3) * Q_hold * (1 - Q_hold**2)

# London equation with its own magnetic field for a strip of negligible thickness;
# x in units of width. At this line's thickness/width of 0.4 it overstates the edge
# excess, which is about 0.25 % when averaged over the thickness.
cells = 400
edges = np.linspace(0, 1, cells + 1)
mid = (edges[1:] + edges[:-1]) / 2
primitive = lambda s: s * np.log(abs(s)) - s
kernel = (primitive(edges[None, 1:] - mid[:, None])
          - primitive(edges[None, :-1] - mid[:, None]))
strength = area / (2 * pi * lam**2)
profile = np.linalg.solve(np.eye(cells) - strength * kernel, np.ones(cells))
edge_excess = profile[0] / profile.mean() - 1
edge_formula = area / (4 * pi * lam**2)
assert abs(edge_excess / edge_formula - 1) < 0.05

print("GENERAL RESULTS")
print(f"Q xi at maximum current (numerical)     {2*A_max*xi_au:.4f}")
print(f"pair density left at maximum, n/n0      {density_left:.4f}")
print(f"J_max(numerical)/J_d(formula)           "
      f"{J_max/depairing_formula(pi, mu0_au, lam_au, xi_au):.6f}")
for q, ratio in curve:
    print(f"J/J_d at Q xi = {q:.1f}                     {ratio:.4f}")
for length, found, expected in ring_limits:
    print(f"ring of {length:.0f} xi: limit Q xi, lattice      {found:.4f}")
    print(f"ring of {length:.0f} xi: limit Q xi, formula      {expected:.4f}")
print(f"coarse ring 20 xi: limit Q xi           {narrow:.6f}")
print(f"same ring, 12 xi wide: limit Q xi       {wide:.6f}")
print(f"Usadel/GL maximum current, T/Tc=0.995   {ratio_near_tc:.4f}")
print(f"Usadel/GL maximum current, T/Tc=0.03    {ratio_cold:.4f}")
print(f"Usadel/GL maximum current, T=0 limit    {ratio_zero:.4f}")
print("EXAMPLE INPUTS (rough, niobium-like film)")
print(f"temperature                             {T:.1f} K")
print(f"critical temperature                    {Tc:.1f} K")
print(f"penetration depth lambda                {lam*1e9:.0f} nm")
print(f"coherence length xi                     {xi*1e9:.0f} nm")
print(f"line width                              {width*1e9:.0f} nm")
print(f"line thickness                          {thick*1e9:.0f} nm")
print(f"chosen phase-slip barrier               {needed:.0f} kT")
print("EXAMPLE RESULTS")
print(f"flux quantum Phi0                       {PHI0:.6e} Wb")
print(f"2 lambda^2/thickness                    {2*lam**2/thick*1e9:.0f} nm")
print(f"depairing phase gradient                {1e-9/(sqrt(3)*xi):.5f} rad/nm")
print(f"length of one 2 pi phase turn           {2*pi*sqrt(3)*xi*1e9:.1f} nm")
print(f"GL depairing current density J_d        {J_d*1e-10:.2f} MA/cm2")
print(f"J_d in SI                               {J_d:.4e} A/m2")
print(f"J_d in atomic units                     {J_atomic:.4e} a.u.")
print(f"GL depairing current of the line        {J_d*area*1e6:.1f} uA")
print("NEGLECTED EFFECTS AND CONSISTENCY")
print(f"T/Tc                                    {T/Tc:.3f}")
print(f"dirty-limit gap at T                    {gap_J/E*1e3:.3f} meV")
print(f"implied normal resistivity              {1e8/sigma:.1f} uOhm cm")
print(f"implied electron diffusivity            {diffusivity*1e4:.2f} cm2/s")
print(f"Usadel/GL maximum current at T          {ratio_T:.4f}")
print(f"Usadel depairing current density        {ratio_T*J_d*1e-10:.2f} MA/cm2")
print(f"GL condensation energy density          {f_cond:.0f} J/m3")
print(f"GL phase-slip barrier at zero current   {barrier0/E:.3f} eV")
print(f"same barrier over kT                    {barrier0/(KB*T):.0f}")
print(f"current/J_d at chosen slip barrier      {held_fraction:.4f}")
print(f"edge excess, thin strip, integral eq.   {100*edge_excess:.3f} %")
print(f"edge excess, thin strip, first order    {100*edge_formula:.3f} %")
print("PASS")
```

Output:

```
GENERAL RESULTS
Q xi at maximum current (numerical)     0.5773
pair density left at maximum, n/n0      0.6667
J_max(numerical)/J_d(formula)           1.000000
J/J_d at Q xi = 0.2                     0.4988
J/J_d at Q xi = 0.4                     0.8730
J/J_d at Q xi = 0.8                     0.7482
ring of 20 xi: limit Q xi, lattice      0.5914
ring of 20 xi: limit Q xi, formula      0.5914
ring of 40 xi: limit Q xi, lattice      0.5807
ring of 40 xi: limit Q xi, formula      0.5809
coarse ring 20 xi: limit Q xi           0.589754
same ring, 12 xi wide: limit Q xi       0.589754
Usadel/GL maximum current, T/Tc=0.995   1.0012
Usadel/GL maximum current, T/Tc=0.03    1.2345
Usadel/GL maximum current, T=0 limit    1.2334
EXAMPLE INPUTS (rough, niobium-like film)
temperature                             4.2 K
critical temperature                    8.5 K
penetration depth lambda                150 nm
coherence length xi                     15 nm
line width                              50 nm
line thickness                          20 nm
chosen phase-slip barrier               30 kT
EXAMPLE RESULTS
flux quantum Phi0                       2.067834e-15 Wb
2 lambda^2/thickness                    2250 nm
depairing phase gradient                0.03849 rad/nm
length of one 2 pi phase turn           163.2 nm
GL depairing current density J_d        29.87 MA/cm2
J_d in SI                               2.9868e+11 A/m2
J_d in atomic units                     1.2627e-07 a.u.
GL depairing current of the line        298.7 uA
NEGLECTED EFFECTS AND CONSISTENCY
T/Tc                                    0.494
dirty-limit gap at T                    1.239 meV
implied normal resistivity              15.7 uOhm cm
implied electron diffusivity            2.90 cm2/s
Usadel/GL maximum current at T          1.1507
Usadel depairing current density        34.37 MA/cm2
GL condensation energy density          4256 J/m3
GL phase-slip barrier at zero current   1.503 eV
same barrier over kT                    4152
current/J_d at chosen slip barrier      0.9808
edge excess, thin strip, integral eq.   0.346 %
edge excess, thin strip, first order    0.354 %
PASS
```
